**Rice's rate for pinch-off of a smooth Gaussian linewidth**

For a linewidth with mean w, standard deviation s and correlation function ρ, the mean number of entries below a critical width c per unit length is ν = (Λ/2π) exp[−(w−c)²/(2s²)], with Λ² = −ρ''(0); c = 0 is complete pinch-off. The program asserts that the two-point Gaussian crossing probability, integrated numerically, converges to this rate at margins of 6.67 and 11.67 standard deviations. It also simulates two independent edges for two correlation shapes of equal Λ, and asserts agreement in crossing counts and in the slope near the threshold. For the Gaussian-shaped correlation it further asserts the mean failed length and the Poisson estimate of line failure. For w = 14 nm, s = 1.2 nm, a correlation length of 15 nm and a pitch of 28 nm, the output gives 1.5 × 10⁻¹⁹ complete closures per cm², but 12 failures per cm² for an assumed critical width of 6 nm. Changing that critical width by 1 nm changes the rate by a factor of more than one hundred. The output also gives the rate factors for a varying mean width, a skewed distribution and a smoothed exponential correlation. The smoothing factors reflect the change in Λ alone, with s held at 1.2 nm after smoothing; if s is 1.2 nm before smoothing, the loss of variance lowers the rate much further.

## Numerical check

```python
# Result under test: a smooth stationary Gaussian linewidth W(y), with mean w,
# standard deviation s and correlation rho(y), enters W <= c at the mean rate
#   nu = Lambda/(2 pi) * exp(-(w-c)^2/(2 s^2)),   Lambda^2 = -rho''(0).
# c = 0 is complete pinch-off; c > 0 is a critical width at which a line fails.
# u = (w-c)/s is the margin in standard deviations. Lengths are in nm.
import numpy as np
from scipy import constants, fft
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ndtr, erfcx

pitch, w, s, xi, c_fail = 28.0, 14.0, 1.2, 15.0, 6.0
Lam = np.sqrt(2.0) / xi


def rice_rate(margin, sd, lam=Lam):
    return lam / (2 * np.pi) * np.exp(-margin**2 / (2 * sd**2))


def rho_gauss(y):
    return np.exp(-(y / xi)**2)


def rho_matern(y):
    # a different shape, scaled to have the same curvature at zero lag
    t = np.abs(y) * np.sqrt(3.0) * Lam
    return (1 + t + t**2 / 3) * np.exp(-t)


# Curvature of both correlations by finite differences
for rho in (rho_gauss, rho_matern):
    d = 0.01
    curvature = 2 * (1 - rho(d)) / d**2
    assert abs(curvature / Lam**2 - 1) < 1e-4


# Two-point probability of a downward crossing, per length, times exp(u^2/2)
def sampled_rate_scaled(u, h, rho):
    r = rho(h)
    q = np.sqrt((1 - r) * (1 + r))

    def integrand(t):
        return (np.exp(u * q * t - (q * t)**2 / 2)
                * ndtr(-u * (1 - r) / q - r * t))
    val = quad(integrand, 0, 12, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return q * val / np.sqrt(2 * np.pi) / h


u_fail, u_zero = (w - c_fail) / s, w / s
limit_ratio = {}
for u in (u_fail, u_zero):
    for rho in (rho_gauss, rho_matern):
        r1, r2, r3 = [sampled_rate_scaled(u, h, rho) * 2 * np.pi / Lam
                      for h in (0.5, 0.25, 0.125)]
        assert 3.8 < (1 - r1) / (1 - r2) < 4.2
        extrapolated = (4 * r3 - r2) / 3
        assert abs(extrapolated - 1) < 1e-4
        limit_ratio[(u, rho.__name__)] = (r1, r3, extrapolated)


# Monotone shifted-lognormal map of a standard Gaussian x; sign=+1 gives
# the fatter tail towards narrow lines (negative skewness of the width)
def lognormal_scale(k, sd):
    return sd / np.sqrt(np.exp(k**2) * np.expm1(k**2))


def skewed_fluctuation(x, k, sd, sign):
    return -sign * lognormal_scale(k, sd) * (np.exp(k * x)
                                             - np.exp(k**2 / 2))


def skewed_rate(margin, k, sd, sign):
    arg = np.exp(k**2 / 2) + sign * margin / lognormal_scale(k, sd)
    x_cross = np.log(arg) / k
    return Lam / (2 * np.pi) * np.exp(-x_cross**2 / 2)


# Simulation of two independent edges on a ring
n, h, runs, seg = 2**19, 1.0, 40, 2048
k_test = 0.1


def simulate(rho, seed):
    rng = np.random.default_rng(seed)
    j = np.arange(n)
    power = fft.fft(rho(h * np.minimum(j, n - j))).real.clip(0)
    k = 2 * np.pi * fft.fftfreq(n, h)
    spectral = np.sum(k**2 * power) / np.sum(power)
    amp = np.sqrt(power / n)
    count = {2: 0, 3: 0}
    below_points = {2: 0, 3: 0}
    failed, slope_sum, slope_n, skew_count = 0, 0.0, 0, 0
    for _ in range(runs):
        z = rng.standard_normal(n) + 1j * rng.standard_normal(n)
        edges = fft.fft(amp * z)
        left, right = edges.real, edges.imag
        fluct = s / np.sqrt(2) * (right - left)
        for u in (2, 3):
            below = fluct <= -u * s
            count[u] += np.count_nonzero(~below & np.roll(below, -1))
            below_points[u] += np.count_nonzero(below)
        failed += np.count_nonzero(below.reshape(-1, seg).any(axis=1))
        idx = np.nonzero(np.abs(fluct + 2 * s) < 0.05 * s)[0]
        slope = (fluct[(idx + 1) % n] - fluct[idx - 1]) / (2 * h)
        slope_sum += np.abs(slope).sum()
        slope_n += idx.size
        low = skewed_fluctuation(fluct / s, k_test, s, 1) <= -3 * s
        skew_count += np.count_nonzero(~low & np.roll(low, -1))
    return dict(spectral=spectral, count=count, below=below_points,
                failed=failed / (runs * n / seg),
                slope=slope_sum / slope_n, skew_count=skew_count)


length = runs * n * h
sims = {"Gaussian": simulate(rho_gauss, 11),
        "Matern": simulate(rho_matern, 12)}
nu3 = rice_rate(3 * s, s)
bound = ndtr(-3) + nu3 * seg * h
poisson = 1 - (1 - ndtr(-3)) * np.exp(-nu3 * seg * h)
slope_free = np.sqrt(2 / np.pi) * s * Lam
for sim in sims.values():
    assert abs(sim["spectral"] / Lam**2 - 1) < 2e-3
    for u in (2, 3):
        expected = rice_rate(u * s, s) * length
        # four counting errors plus 1% for crossings lost between samples
        assert abs(sim["count"][u] / expected - 1) < 4 / expected**0.5 + 0.01
        assert abs(sim["below"][u] * h / length / ndtr(-u) - 1) < 0.12
    assert abs(sim["slope"] / slope_free - 1) < 0.03
    assert sim["failed"] < bound
    expected = skewed_rate(3 * s, k_test, s, 1) * length
    assert abs(sim["skew_count"] / expected - 1) < 4 / expected**0.5 + 0.01
g = sims["Gaussian"]
assert abs(g["failed"] - poisson) < 0.02
sim_len = g["below"][3] * h / g["count"][3]
formula_len3 = ndtr(-3) / nu3
assert abs(sim_len / formula_len3 - 1) < 0.06

# Worked example
nu_zero, nu_fail = rice_rate(w, s), rice_rate(w - c_fail, s)
line_per_cm2 = 1e14 / pitch
mean_len = ndtr(-u_fail) / nu_fail
asym_len = np.sqrt(2 * np.pi) / (u_fail * Lam)
assert abs(mean_len / asym_len - 1) < 1.5 / u_fail**2

# Mean width varying slowly with standard deviation g_sd
g_sd = 0.4
total_sd = np.hypot(s, g_sd)
cd_factor = s / total_sd * rice_rate(w - c_fail, total_sd) / nu_fail
averaged = quad(lambda x: rice_rate(w + x - c_fail, s) / nu_fail
                * np.exp(-x**2 / (2 * g_sd**2)) / (g_sd * np.sqrt(2 * np.pi)),
                -10 * g_sd, 10 * g_sd, epsrel=1e-10, limit=200)[0]
assert abs(averaged / cd_factor - 1) < 1e-6

# Skewness of a width that is linear in the photon count of two edge strips,
# if that count caused all of s
wavelength, dose, absorbed, blur = 13.5, 40.0, 0.2, 5.0
photon_J = constants.h * constants.c / (wavelength * 1e-9)
photons_nm2 = dose * 1e-3 / 1e14 / photon_J
n_abs = photons_nm2 * absorbed * 2 * xi * blur
skew = 1 / np.sqrt(n_abs)
k_s = brentq(lambda k: (np.exp(k**2) + 2) * np.sqrt(np.expm1(k**2)) - skew,
             1e-5, 1.0)
x, wt = np.polynomial.hermite_e.hermegauss(60)
wt = wt / wt.sum()
skew_factor = {}
for sign in (1, -1):
    f = skewed_fluctuation(x, k_s, s, sign)
    assert abs(wt @ f) < 1e-9 and abs(wt @ f**2 / s**2 - 1) < 1e-8
    assert abs(wt @ f**3 / s**3 + sign * skew) < 1e-6
    skew_factor[sign] = skewed_rate(w - c_fail, k_s, s, sign) / nu_fail
    first_order = sign * skew * u_fail**3 / 6
    assert abs(np.log(skew_factor[sign]) / first_order - 1) < 0.2


# Exponential correlation smoothed by a Gaussian of standard deviation b;
# the rate factors below keep s at its given value after smoothing
def smoothed_lambda(b):
    m0 = erfcx(b / xi)
    m2 = (xi / (b * np.sqrt(np.pi)) - m0) / xi**2
    return np.sqrt(m2 / m0)


for b in (1.0, 4.0):
    m = [quad(lambda k: k**p * 2 * xi / (1 + (k * xi)**2)
              * np.exp(-(k * b)**2) / np.pi, 0, 10 / b, limit=300)[0]
         for p in (0, 2)]
    assert abs(np.sqrt(m[1] / m[0]) / smoothed_lambda(b) - 1) < 1e-6
assert abs(smoothed_lambda(0.0025) / smoothed_lambda(0.01) - 2) < 0.01

print(f"pitch, mean width w, critical width c: {pitch}, {w}, {c_fail} nm")
print(f"width std s, 3s, correlation length xi: {s}, {3*s:.1f}, {xi} nm")
print(f"std of one edge: {s/np.sqrt(2):.4f} nm")
print(f"Lambda: {Lam:.5f} 1/nm;  Lambda/(2 pi): {Lam/(2*np.pi):.5f} 1/nm")
print(f"rms slope of width: {s*Lam:.5f} nm/nm")
print(f"mean downward slope part: {s*Lam/np.sqrt(2*np.pi):.5f} nm/nm")
for name, u, nu in (("c=0", u_zero, nu_zero), ("c=6 nm", u_fail, nu_fail)):
    dens = np.exp(-u**2 / 2) / (s * np.sqrt(2 * np.pi))
    print(f"{name}: margin u = {u:.4f}, exp(-u^2/2) = {np.exp(-u*u/2):.4e}")
    print(f"{name}: width density at threshold {dens:.4e} 1/nm")
    print(f"{name}: rate {nu:.4e} 1/nm = {nu*1e7:.4e} 1/cm")
    print(f"{name}: expected number {nu*line_per_cm2:.4e} per cm2")
print(f"line length per cm2: {line_per_cm2:.4e} nm = "
      f"{line_per_cm2*1e-12:.3f} km")
print(f"fraction of length below c=6 nm: {ndtr(-u_fail):.4e}")
print(f"mean failed length, c=6 nm: {mean_len:.3f} nm; "
      f"large-u form {asym_len:.3f} nm")
for name in ("rho_gauss", "rho_matern"):
    a = limit_ratio[(u_fail, name)]
    print(f"sampled/Rice, c=6 nm, {name}: h=0.5 nm {a[0]:.6f}, "
          f"h=0.125 nm {a[1]:.6f}, h->0 {a[2]:.6f}")
print(f"simulated line length per shape: {length:.4e} nm, step {h} nm")
for name, sim in sims.items():
    for u in (2, 3):
        print(f"simulation {name}, u={u}: {sim['count'][u]} crossings, "
              f"Rice {rice_rate(u*s, s)*length:.1f}")
    print(f"simulation {name}: mean |slope| at u=2 {sim['slope']:.5f}, "
          f"unconditional theory {slope_free:.5f} nm/nm")
print(f"u=3 mean pinch length: simulation {sim_len:.3f}, "
      f"formula {formula_len3:.3f} nm")
print(f"u=3, {seg} nm lines failing: simulation {g['failed']:.4f}, "
      f"Poisson {poisson:.4f}, bound {bound:.4f}")
for c in (5.0, 7.0):
    print(f"rate factor for c={c} nm instead of 6 nm: "
          f"{rice_rate(w-c, s)/nu_fail:.4g}")
for f in (0.9, 1.1):
    print(f"rate factor for s times {f}: "
          f"{rice_rate(w-c_fail, f*s)/nu_fail:.4g}")
print(f"rate factor for mean-width std {g_sd} nm: {cd_factor:.3f}")
print(f"wavelength {wavelength} nm, photon energy "
      f"{photon_J/constants.e:.2f} eV, dose {dose} mJ/cm2")
print(f"incident photons {photons_nm2:.2f} per nm2, "
      f"absorbed fraction {absorbed}")
print(f"edge-strip width {blur} nm; absorbed in two strips {n_abs:.1f}")
print(f"skewness scale: {skew:.4f}; first-order |change of ln rate| "
      f"{skew*u_fail**3/6:.3f}")
print(f"rate factor, negative skewness: {skew_factor[1]:.3f}; "
      f"positive: {skew_factor[-1]:.3f}")
for b in (1.0, 4.0):
    print(f"exponential correlation, smoothing {b} nm: Lambda "
          f"{smoothed_lambda(b):.5f} 1/nm, rate factor "
          f"{smoothed_lambda(b)/Lam:.3f}")
print("all good")
```

It prints:

```
pitch, mean width w, critical width c: 28.0, 14.0, 6.0 nm
width std s, 3s, correlation length xi: 1.2, 3.6, 15.0 nm
std of one edge: 0.8485 nm
Lambda: 0.09428 1/nm;  Lambda/(2 pi): 0.01501 1/nm
rms slope of width: 0.11314 nm/nm
mean downward slope part: 0.04514 nm/nm
c=0: margin u = 11.6667, exp(-u^2/2) = 2.7787e-30
c=0: width density at threshold 9.2380e-31 1/nm
c=0: rate 4.1696e-32 1/nm = 4.1696e-25 1/cm
c=0: expected number 1.4891e-19 per cm2
c=6 nm: margin u = 6.6667, exp(-u^2/2) = 2.2336e-10
c=6 nm: width density at threshold 7.4258e-11 1/nm
c=6 nm: rate 3.3516e-12 1/nm = 3.3516e-05 1/cm
c=6 nm: expected number 1.1970e+01 per cm2
line length per cm2: 3.5714e+12 nm = 3.571 km
fraction of length below c=6 nm: 1.3084e-11
mean failed length, c=6 nm: 3.904 nm; large-u form 3.988 nm
sampled/Rice, c=6 nm, rho_gauss: h=0.5 nm 0.995716, h=0.125 nm 0.999731, h->0 1.000000
sampled/Rice, c=6 nm, rho_matern: h=0.5 nm 0.995202, h=0.125 nm 0.999697, h->0 0.999999
simulated line length per shape: 2.0972e+07 nm, step 1.0 nm
simulation Gaussian, u=2: 42543 crossings, Rice 42587.8
simulation Gaussian, u=3: 3445 crossings, Rice 3495.8
simulation Gaussian: mean |slope| at u=2 0.08935, unconditional theory 0.09027 nm/nm
simulation Matern, u=2: 42309 crossings, Rice 42587.8
simulation Matern, u=3: 3518 crossings, Rice 3495.8
simulation Matern: mean |slope| at u=2 0.08895, unconditional theory 0.09027 nm/nm
u=3 mean pinch length: simulation 8.112, formula 8.098 nm
u=3, 2048 nm lines failing: simulation 0.2868, Poisson 0.2902, bound 0.3427
rate factor for c=5.0 nm instead of 6 nm: 0.002732
rate factor for c=7.0 nm instead of 6 nm: 182.8
rate factor for s times 0.9: 0.005447
rate factor for s times 1.1: 47.31
rate factor for mean-width std 0.4 nm: 8.754
wavelength 13.5 nm, photon energy 91.84 eV, dose 40.0 mJ/cm2
incident photons 27.18 per nm2, absorbed fraction 0.2
edge-strip width 5.0 nm; absorbed in two strips 815.5
skewness scale: 0.0350; first-order |change of ln rate| 1.729
rate factor, negative skewness: 4.831; positive: 0.162
exponential correlation, smoothing 1.0 nm: Lambda 0.18985 1/nm, rate factor 2.014
exponential correlation, smoothing 4.0 nm: Lambda 0.08921 1/nm, rate factor 0.946
all good
```
